# Low-field third-derivative electroreflectance: amplitude, width and Schottky-contact diagnostics: verification in Python

```python
"""Low-field electroreflectance of a broadened parabolic critical point.

Result under test: a uniform field F changes the response L(E) by
    dL = (Omega^3/3) L'''(E),   Omega^3 = sum_i F_i^2/(8 mu_i)   (atomic units)
so the signal is F^2 Re[e^{i phase} z^(-n)], z = E - E_gap + i Gamma,
n = 4 - D/2 in D dimensions: amplitude ~ F^2, width ~ Gamma, if Omega << Gamma.
Model tests use Gamma = 1 and reduced mass mu = 1/2, so H = -d^2/dx^2 + force*x
and Omega^3 = force^2/4.  L is the Green function <0|(H - z)^(-1)|0>.
The example is the E1 transition of GaAs below a thin metal Schottky contact.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import airy, gamma


def chain_green(energy, force, well=0.0, half=1200, step=0.05):
    """Lattice Green function at the origin, optional soft Coulomb attraction."""
    hop = 1 / step**2

    def arm(sign):
        g = np.zeros_like(energy)
        for j in range(half, 0, -1):
            x = sign * j * step
            onsite = 2 * hop + force * x - well / np.sqrt(x * x + 1)
            g = 1 / (onsite - energy - hop**2 * g)
        return g

    total = arm(1) + arm(-1)
    return 1 / (2 * hop - well - energy - hop**2 * total) / step


def third_derivative(z, dim):
    """Closed form of L''' for mu = 1/2."""
    n = 4 - dim / 2
    return (0.25 / (np.pi * 1j))**(dim / 2) * gamma(n) * (-1j * z)**(-n)


def airy_shift_3d(z, force):
    """Field-induced change of L in three dimensions, exact in the field."""
    s = force**(1 / 3)
    xi = -z / s**2
    ai, aip, _, _ = airy(xi)
    out, outp, _, _ = airy(xi * np.exp(2j * np.pi / 3))
    out = 2 * np.exp(1j * np.pi / 6) * out
    outp = 2 * np.exp(5j * np.pi / 6) * outp
    return s / 4 * (aip * outp - xi * ai * out) - 1j * np.sqrt(z) / (4 * np.pi)


def main_extrema(x, y):
    """Separation and height difference of the highest and lowest points."""
    def refine(i):
        slope = y[i - 1] - y[i + 1]
        shift = 0.5 * slope / (y[i - 1] - 2 * y[i] + y[i + 1])
        return x[i] + shift * (x[1] - x[0]), y[i] - 0.25 * slope * shift
    top, bottom = refine(np.argmax(y)), refine(np.argmin(y))
    return abs(top[0] - bottom[0]), top[1] - bottom[1]


def predicted_extrema(phase, n):
    """Same two quantities for Re[e^{i phase}(x+i)^(-n)], from the angle rule."""
    theta = (phase - np.pi / 2 - np.pi * np.arange(-10, 11)) / (n + 1)
    theta = theta[(theta > 1e-9) & (theta < np.pi - 1e-9)]
    a, b = theta[np.argsort(abs(theta - np.pi / 2))][:2]
    return abs(1 / np.tan(a) - 1 / np.tan(b)), np.sin(a)**(n + 1) + np.sin(b)**(n + 1)


def mismatch(a, b):
    return np.max(abs(a - b)) / np.max(abs(a))


# ---- one dimension: lattice response, with and without attraction ----
z1 = np.linspace(-4, 4, 81) + 1j
weak = 0.02
weak_cube = weak**2 / 4
d = 0.02
law_error, square_error = {}, {}
for well in (0.0, 1.0):
    zero = chain_green(z1, 0.0, well)
    change = chain_green(z1, weak, well) - zero
    half_change = chain_green(z1, weak / 2, well) - zero
    numeric_third = (chain_green(z1 + 2 * d, 0.0, well) - 2 * chain_green(z1 + d, 0.0, well)
                     + 2 * chain_green(z1 - d, 0.0, well)
                     - chain_green(z1 - 2 * d, 0.0, well)) / (2 * d**3)
    law_error[well] = mismatch(change, weak_cube / 3 * numeric_third)
    square_error[well] = mismatch(change, 4 * half_change)
    if well == 0.0:
        closed_1d = mismatch(change, weak_cube / 3 * third_derivative(z1, 1))
assert law_error[0.0] < 0.01 and closed_1d < 0.01
assert square_error[0.0] < 0.02 and square_error[1.0] < 0.02
assert law_error[1.0] > 5 * law_error[0.0]

# ---- two dimensions: sum the lattice response over transverse momentum ----
z2 = np.linspace(-4, 4, 41) + 1j
k_perp = 0.1 * np.arange(-80, 81)
shifted = z2[:, None] - k_perp[None, :]**2
green_zero = chain_green(shifted, 0.0)


def lattice_shift_2d(force):
    return (chain_green(shifted, force) - green_zero).sum(axis=1) * 0.1 / (2 * np.pi)


closed_2d = mismatch(lattice_shift_2d(weak), weak_cube / 3 * third_derivative(z2, 2))
assert closed_2d < 0.01
tau = np.linspace(0, 30, 3001)
dtau = tau[1]
inverse_tau = np.zeros_like(tau)
inverse_tau[1:] = 1 / tau[1:]
cube_mid = 0.3**3
kernel_mid = (np.exp(-1j * cube_mid * tau**3 / 3) - 1) * inverse_tau
time_2d = np.exp(1j * np.outer(z2, tau)) @ kernel_mid * dtau / (4 * np.pi)
time_error = mismatch(lattice_shift_2d(2 * np.sqrt(cube_mid)), time_2d)
assert time_error < 0.01

# ---- three dimensions: Airy response, scaling laws, error bound ----
x3 = np.linspace(-8, 8, 6401)


def low_spectrum(omega, broadening):
    return airy_shift_3d(x3 + 1j * broadening, 2 * omega**1.5)


base = low_spectrum(0.05, 1.0)
closed_3d = mismatch(base, 0.05**3 / 3 * third_derivative(x3 + 1j, 3))
assert closed_3d < 0.005
sep0, amp0 = main_extrema(x3, base.real)
sep_f, amp_f = main_extrema(x3, low_spectrum(0.05 * 2**(2 / 3), 1.0).real)
sep_g, amp_g = main_extrema(x3, low_spectrum(0.05, 2.0).real)
amp_field_power = np.log2(amp_f / amp0)
sep_field_power = np.log2(sep_f / sep0)
amp_gamma_power = np.log2(amp_g / amp0)
sep_gamma_power = np.log2(sep_g / sep0)
assert abs(amp_field_power - 2) < 0.01 and abs(sep_field_power) < 0.01
assert abs(amp_gamma_power + 2.5) < 0.01 and abs(sep_gamma_power - 1) < 0.01
rule_sep, rule_amp = predicted_extrema(np.pi / 2, 2.5)
scale3 = 0.05**3 / 3 * abs(third_derivative(1.0 + 0j, 3))
assert abs(sep0 / rule_sep - 1) < 0.01 and abs(amp0 / (scale3 * rule_amp) - 1) < 0.01
modulus = abs(base)
fwhm3 = np.count_nonzero(modulus > modulus.max() / 2) * (x3[1] - x3[0])
assert abs(fwhm3 - 2 * np.sqrt(2**(2 / 2.5) - 1)) < 0.01


def second_order_coefficient(dim):
    n = 4 - dim / 2
    return gamma(n + 3) / (6 * gamma(n))


first = 0.15**3 / 3 * third_derivative(x3 + 1j, 3)
remainder = np.max(abs(low_spectrum(0.15, 1.0) - first)) / np.max(abs(first))
bound3 = second_order_coefficient(3) * 0.15**3
assert 0.9 * bound3 < remainder <= bound3 * (1 + 1e-6)

high_sep = []
for omega in (200.0, 400.0):
    xh = omega * np.linspace(-3, 6, 9001)
    high_sep.append(main_extrema(xh, airy_shift_3d(xh + 1j, 2 * omega**1.5).imag)[0])
high_power = np.log(high_sep[1] / high_sep[0]) / np.log(2**1.5)
assert abs(high_power - 2 / 3) < 0.03

# ---- range of separations over all optical phases ----
phase_range = {}
for n in (2.5, 3.0):
    seps = [main_extrema(x3, (np.exp(1j * p) * (x3 + 1j)**(-n)).real)[0]
            for p in np.linspace(0, np.pi, 361)]
    phase_range[n] = (min(seps), max(seps))
    assert abs(min(seps) - 2 * np.tan(np.pi / (2 * n + 2))) < 0.01
    assert abs(max(seps) - np.tan(np.pi / (n + 1))) < 0.01

# ---- example: rough typical parameters, energies in eV, lengths in nm ----
E1, GAMMA, MU, STRENGTH = 2.9, 0.050, 0.055, 5.0
EPS_STATIC, DOPING, V_BI, TEMP = 12.9, 1e22, 0.75, 300.0
EPS_SEMI, EPS_METAL, FILM = 17 + 17j, -1 + 6j, 5.0
MU_LONG, SPLIT, M_EL, F_BREAK = 1.0, 0.23, 0.067, 4e7
hbar2_m = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
kT = sc.k * TEMP / sc.e
eps_s = EPS_STATIC * sc.epsilon_0
k0 = E1 * sc.e / (sc.hbar * sc.c) * 1e-9
q_opt = k0 * np.sqrt(EPS_SEMI)

# contact field: integrate u'' = 1 - exp(-u) from the bulk to the contact
bending = V_BI / kT


def reached(t, y):
    return y[0] - bending


reached.terminal = True
poisson = solve_ivp(lambda t, y: [y[1], 1 - np.exp(-y[0])], [0, 60], [1e-4, 1e-4],
                    events=reached, rtol=1e-9, atol=1e-12)
assert abs(poisson.y_events[0][0][1]**2 / (2 * (bending - 1)) - 1) < 1e-3


def stack_reflection(eps, thickness):
    """Normal-incidence amplitude; eps runs from ambient to substrate."""
    index = np.sqrt(np.asarray(eps, dtype=complex))
    r = (index[-2] - index[-1]) / (index[-2] + index[-1])
    for j in range(len(index) - 2, 0, -1):
        turn = np.exp(2j * k0 * index[j] * thickness[j - 1])
        r01 = (index[j - 1] - index[j]) / (index[j - 1] + index[j])
        r = (r01 + r * turn) / (1 + r01 * r * turn)
    return r


def optical_coefficient(film):
    """C in dR/R = Re[C d_eps] for air / metal film / semiconductor."""
    n1, n2 = np.sqrt(EPS_METAL), np.sqrt(EPS_SEMI)
    r01, r12 = (1 - n1) / (1 + n1), (n1 - n2) / (n1 + n2)
    turn = np.exp(2j * k0 * n1 * film)
    r = (r01 + r12 * turn) / (1 + r01 * r12 * turn)
    slope = turn * (1 - r01**2) / (1 + r01 * r12 * turn)**2
    return 2 * slope * (-n1 / (n2 * (n1 + n2)**2)) / r


def contact(bias):
    """Surface field (V/m) and depletion width (nm)."""
    field = np.sqrt(2 * sc.e * DOPING * (V_BI - bias - kT) / eps_s)
    return field, eps_s * field / (sc.e * DOPING) * 1e9


def depth_weight(width):
    a = -2j * q_opt * width
    return 1 - 2 / a + 2 * (1 - np.exp(-a)) / a**2


C_film, C_bare = optical_coefficient(FILM), optical_coefficient(0.0)
field0, width0 = contact(0.0)
slices = 2000
profile = (1 - (np.arange(slices) + 0.5) / slices)**2
probe = 0.01 * np.exp(0.7j)
thick = [FILM] + [width0 / slices] * slices
refl = [abs(stack_reflection([1, EPS_METAL, *(EPS_SEMI + s * probe * profile), EPS_SEMI],
                             thick))**2 for s in (1, -1)]
R0 = abs(stack_reflection([1, EPS_METAL, EPS_SEMI], [FILM]))**2
sliced = (refl[0] - refl[1]) / (2 * R0)
assert abs(sliced - (C_film * depth_weight(width0) * probe).real) < 2e-3 * abs(C_film * probe)

x_ex = np.linspace(-5, 5, 1001)
propagate = np.exp(1j * np.outer(x_ex + 1j, tau))
u = np.linspace(0, 1, 1001)


def contact_spectrum(bias, broadening):
    """dR/R against flat bands: all orders in field, field varying with depth."""
    field, width = contact(bias)
    cube = 2 / 3 * (field * 1e-9)**2 * hbar2_m / (8 * MU)
    ratio = cube / broadening**3
    a = -2j * q_opt * width
    weight = a * np.exp(-a * u) * (u[1] - u[0])
    weight[[0, -1]] *= 0.5
    kernel = weight @ (np.exp(-1j * ratio / 3 * np.outer((1 - u)**2, tau**3)) - 1)
    signal = (C_film * STRENGTH * (propagate @ (kernel * inverse_tau)) * dtau).real
    lead = -2 / 3 * ratio * C_film * STRENGTH * depth_weight(width)
    sep, amp = predicted_extrema(np.angle(lead), 3.0)
    return signal, cube, ratio, sep * broadening, amp * abs(lead)


print("MODEL TESTS (Gamma = 1)")
print(f"third-derivative law, relative error 1D/2D/3D: {closed_1d:.4f} {closed_2d:.4f} {closed_3d:.4f}")
print(f"time integral against 2D lattice at Omega/Gamma=0.3, error: {time_error:.4f}")
print(f"3D low field: amplitude ~ F^{amp_field_power:.3f}, separation ~ F^{sep_field_power:.3f}")
print(f"3D low field: amplitude ~ Gamma^{amp_gamma_power:.3f}, separation ~ Gamma^{sep_gamma_power:.3f}")
print(f"3D high field: separation ~ F^{high_power:.3f}")
print(f"3D extremum separation, full and rule: {sep0:.4f} {rule_sep:.4f} Gamma")
print(f"3D modulus full width at half maximum: {fwhm3:.3f} Gamma")
print(f"remainder at Omega/Gamma=0.15, actual and bound: {remainder:.5f} {bound3:.5f}")
print(f"second-order coefficient 3D, 2D: {second_order_coefficient(3):.4f} {second_order_coefficient(2):.4f}")
for n, (lo, hi) in phase_range.items():
    print(f"separation over all phases, n={n}: {lo:.3f} to {hi:.3f} Gamma")
print(f"with attraction (1D): F^2 law error {square_error[1.0]:.4f}, third-derivative error {law_error[1.0]:.3f}")
print("EXAMPLE: GaAs E1 under a metal film (rough inputs)")
print(f"E1 {E1} eV, Gamma {GAMMA*1e3:.0f} meV, transverse reduced mass {MU} m_e, strength {STRENGTH}")
print(f"doping {DOPING*1e-6:.1e} cm^-3, V_bi {V_BI} V, T {TEMP:.0f} K, static permittivity {EPS_STATIC}")
print(f"optical permittivity: GaAs {EPS_SEMI}, metal {EPS_METAL}; film {FILM} nm")
print(f"kT/q {kT*1e3:.2f} mV, depletion width at 0 V {width0:.0f} nm")
print(f"reflectance with film {R0:.3f}")
print(f"C with film: {abs(C_film):.5f}, phase {np.degrees(np.angle(C_film)):.1f} deg")
print(f"C without film: {abs(C_bare):.5f}, phase {np.degrees(np.angle(C_bare)):.1f} deg")
w0 = depth_weight(width0)
print(f"depth weight at 0 V: {abs(w0):.4f}, phase {np.degrees(np.angle(w0)):.2f} deg")
print("columns: bias V | field kV/cm | Omega meV | Omega/Gamma | second-order bound")
print("  then amplitude 1e-3 full, law | separation meV full, law")
spectra, amplitude = {}, {}
for bias in (0.4, 0.2, 0.0, -0.5, -1.0):
    signal, cube, ratio, law_sep, law_amp = contact_spectrum(bias, GAMMA)
    sep, amp = main_extrema(x_ex * GAMMA, signal)
    second = second_order_coefficient(2) * ratio
    assert abs(amp / law_amp - 1) < 2 * second
    assert abs(sep / law_sep - 1) < 1.5 * second + 0.01
    spectra[bias], amplitude[bias] = signal, amp
    print(f"{bias:5.1f} | {contact(bias)[0]*1e-5:.1f} | {cube**(1/3)*1e3:.2f} | {ratio**(1/3):.3f} | {second:.3f}"
          f" | {amp*1e3:.3f}, {law_amp*1e3:.3f} | {sep*1e3:.1f}, {law_sep*1e3:.1f}")
for broad in (0.060, 0.100):
    signal, _, _, law_sep, law_amp = contact_spectrum(0.0, broad)
    sep, amp = main_extrema(x_ex * broad, signal)
    print(f"0 V, Gamma {broad*1e3:.0f} meV: amplitude {amp*1e3:.3f}e-3, separation {sep*1e3:.1f} meV (law {law_sep*1e3:.1f})")
slope = (amplitude[0.0] - amplitude[0.4]) / 0.4
intercept = 0.4 + amplitude[0.4] / slope
assert abs(intercept - (V_BI - kT)) < 0.1
print(f"zero-signal bias from 0 V and 0.4 V: {intercept:.3f} V; expected V_bi-kT/q {V_BI-kT:.3f} V")
step_a = main_extrema(x_ex, spectra[0.2] - spectra[0.4])[1]
step_b = main_extrema(x_ex, spectra[0.0] - spectra[0.2])[1]
assert abs(step_b / step_a - 1) < 0.2
print(f"signal of a 0.2 V step, 0.4->0.2 V and 0.2->0 V: {step_a*1e3:.3f}e-3, {step_b*1e3:.3f}e-3")
print("NEGLECTED EFFECTS (0 V)")
rydberg = sc.physical_constants["Rydberg constant times hc in eV"][0]
binding = 4 * rydberg * MU / EPS_STATIC**2
print(f"2D exciton binding {binding*1e3:.1f} meV, over Gamma {binding/GAMMA:.2f}")
print(f"longitudinal mass (size {MU_LONG} m_e): share of Omega^3 {0.5*MU/MU_LONG:.4f}")
print(f"change of 1/E^2 over one Gamma: {2*GAMMA/E1:.4f}")
print(f"spin-orbit partner {SPLIT} eV above: relative tail {(1+(SPLIT/GAMMA)**2)**-1.5:.4f}")
pair = np.sqrt(hbar2_m / (2 * MU * GAMMA))
print(f"pair size {pair:.2f} nm, optical sampling depth {1/(2*q_opt.imag):.1f} nm")
print(f"image-force lowering {np.sqrt(sc.e*field0/(4*np.pi*eps_s))*1e3:.1f} meV")
e00 = sc.hbar / 2 * np.sqrt(DOPING / (M_EL * sc.m_e * eps_s))
print(f"tunnelling energy E00 {e00*1e3:.2f} meV, over kT {e00/kT:.3f}")
n_c = 2 * (2 * np.pi * M_EL * sc.m_e * sc.k * TEMP / sc.h**2)**1.5
print(f"doping over conduction-band density of states {DOPING/n_c:.4f}")
print(f"field over rough breakdown field of {F_BREAK*1e-5:.0f} kV/cm: {field0/F_BREAK:.3f}")
print("OK")
```

Printed output:

```
MODEL TESTS (Gamma = 1)
third-derivative law, relative error 1D/2D/3D: 0.0013 0.0008 0.0008
time integral against 2D lattice at Omega/Gamma=0.3, error: 0.0002
3D low field: amplitude ~ F^2.000, separation ~ F^-0.002
3D low field: amplitude ~ Gamma^-2.500, separation ~ Gamma^1.001
3D high field: separation ~ F^0.655
3D extremum separation, full and rule: 1.0252 1.0257 Gamma
3D modulus full width at half maximum: 1.723 Gamma
remainder at Omega/Gamma=0.15, actual and bound: 0.02195 0.02215
second-order coefficient 3D, 2D: 6.5625 10.0000
separation over all phases, n=2.5: 0.963 to 1.254 Gamma
separation over all phases, n=3.0: 0.828 to 1.000 Gamma
with attraction (1D): F^2 law error 0.0017, third-derivative error 0.548
EXAMPLE: GaAs E1 under a metal film (rough inputs)
E1 2.9 eV, Gamma 50 meV, transverse reduced mass 0.055 m_e, strength 5.0
doping 1.0e+16 cm^-3, V_bi 0.75 V, T 300 K, static permittivity 12.9
optical permittivity: GaAs (17+17j), metal (-1+6j); film 5.0 nm
kT/q 25.85 mV, depletion width at 0 V 321 nm
reflectance with film 0.497
C with film: 0.01439, phase -66.4 deg
C without film: 0.01747, phase -69.2 deg
depth weight at 0 V: 0.9836, phase -2.29 deg
columns: bias V | field kV/cm | Omega meV | Omega/Gamma | second-order bound
  then amplitude 1e-3 full, law | separation meV full, law
  0.4 | 30.2 | 10.16 | 0.203 | 0.084 | 0.522, 0.523 | 43.6, 46.3
  0.2 | 38.3 | 11.93 | 0.239 | 0.136 | 0.854, 0.851 | 42.7, 46.2
  0.0 | 45.1 | 13.29 | 0.266 | 0.188 | 1.191, 1.181 | 42.8, 46.1
 -0.5 | 58.6 | 15.83 | 0.317 | 0.317 | 2.035, 2.007 | 44.3, 46.0
 -1.0 | 69.5 | 17.74 | 0.355 | 0.447 | 2.861, 2.834 | 46.0, 46.0
0 V, Gamma 60 meV: amplitude 0.684e-3, separation 51.5 meV (law 55.4)
0 V, Gamma 100 meV: amplitude 0.148e-3, separation 90.8 meV (law 92.3)
zero-signal bias from 0 V and 0.4 V: 0.712 V; expected V_bi-kT/q 0.724 V
signal of a 0.2 V step, 0.4->0.2 V and 0.2->0 V: 0.333e-3, 0.339e-3
NEGLECTED EFFECTS (0 V)
2D exciton binding 18.0 meV, over Gamma 0.36
longitudinal mass (size 1.0 m_e): share of Omega^3 0.0275
change of 1/E^2 over one Gamma: 0.0345
spin-orbit partner 0.23 eV above: relative tail 0.0096
pair size 3.72 nm, optical sampling depth 18.1 nm
image-force lowering 22.4 meV
tunnelling energy E00 2.00 meV, over kT 0.077
doping over conduction-band density of states 0.0230
field over rough breakdown field of 400 kV/cm: 0.113
OK
```
